# Why a fixed-N periodic cell hides compressibility from its pair correlation: a numerical check

```python
"""Why g(r) from a periodic cell with fixed N cannot give compressibility directly.

Result under test: density * integral over the whole cell of (g - 1) = -1.
g is the density of ordered pairs of different particles divided by density^2.
chi = density * kT * isothermal compressibility, a dimensionless number.
For an open system the same integral is chi - 1.  At fixed N the far tail is
lowered to 1 - chi/N, which removes chi from the whole-cell integral.
Exact test systems: small lattice gases and hard rods on a ring (lengths in nm).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, xlogy


# ---------- Lattice gases: averages by explicit enumeration ----------
def pair_integral(weights, first, second, same_species):
    """Density of second species times the lattice sum of (g - 1)."""
    prob = weights / weights.sum()
    density_first = prob @ first[:, 0]
    density_second = prob @ second[:, 0]
    pair_density = (prob * first[:, 0]) @ second
    if same_species:
        pair_density[0] = 0.0  # a particle is not its own partner
    g = pair_density / (density_first * density_second)
    return density_second * np.sum(g - 1.0)


def neighbour_sum(first, second, shape):
    a = first.reshape((-1,) + shape)
    b = second.reshape((-1,) + shape)
    total = np.zeros(len(first))
    for axis in (1, 2, 3):
        for shift in (-1, 1):
            total += np.sum(a * np.roll(b, shift, axis=axis), axis=(1, 2, 3))
    return total / 2.0


shape = (4, 2, 2)
occupation = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).astype(float)
particle_number = occupation.sum(axis=1)
attraction = 0.15   # bond energy divided by kT
mu_over_kt = -1.2
bonds = neighbour_sum(occupation, occupation, shape)


def open_weights(mu):
    return np.exp(attraction * bonds + mu * particle_number)


def mean_number(mu):
    weights = open_weights(mu)
    return weights @ particle_number / weights.sum()


lattice_n = 5
fixed_weights = open_weights(mu_over_kt) * (particle_number == lattice_n)
lattice_fixed = pair_integral(fixed_weights, occupation, occupation, True)
lattice_open = pair_integral(open_weights(mu_over_kt), occupation,
                             occupation, True)
step = 1e-4
lattice_chi = (np.log(mean_number(mu_over_kt + step))
               - np.log(mean_number(mu_over_kt - step))) / (2 * step)
assert abs(lattice_fixed + 1.0) < 1e-10
assert abs(lattice_open - (lattice_chi - 1.0)) < 1e-6

# Two species A and B, with both particle numbers fixed
species = np.array(list(itertools.product((0, 1, 2), repeat=8)))
occ_a = (species == 1).astype(float)
occ_b = (species == 2).astype(float)
mixed_bonds = neighbour_sum(occ_a, occ_b, (2, 2, 2))
binary_weights = np.exp(0.4 * mixed_bonds)
binary_weights *= (occ_a.sum(axis=1) == 2) & (occ_b.sum(axis=1) == 3)
partial_aa = pair_integral(binary_weights, occ_a, occ_a, True)
partial_ab = pair_integral(binary_weights, occ_a, occ_b, False)
partial_bb = pair_integral(binary_weights, occ_b, occ_b, True)
assert abs(partial_aa + 1.0) < 1e-10
assert abs(partial_ab) < 1e-10
assert abs(partial_bb + 1.0) < 1e-10

# ---------- Hard rods: finite ring and infinite line ----------
rod = 0.204        # nm
spacing = 0.240    # nm per particle
count = 80
density = 1.0 / spacing
length = count * spacing
packing = rod / spacing
chi = (1.0 - packing)**2


def ring_g(x, number):
    """Pair correlation from partition functions of the two arcs and ring."""
    x = np.asarray(x)
    ring_length = number * spacing
    free = ring_length - number * rod
    order = np.arange(1, number)[:, None]
    gap_sum = x[None, :] - order * rod
    allowed = (gap_sum > 0) & (gap_sum < free)
    gap_sum = np.where(allowed, gap_sum, free / 2)
    log_ring = (np.log(ring_length) + (number - 1) * np.log(free)
                - gammaln(number + 1))
    log_arcs = (xlogy(order - 1, gap_sum) - gammaln(order)
                + xlogy(number - order - 1, free - gap_sum)
                - gammaln(number - order))
    pair_density = np.where(allowed, np.exp(log_arcs - log_ring), 0).sum(axis=0)
    return pair_density / density**2


def bulk_g(x, rho):
    """Pair correlation of the infinite line, summed over neighbour order."""
    x = np.asarray(x)
    mean_gap = 1.0 / rho - rod
    order = np.arange(1, 90)[:, None]
    scaled = (x[None, :] - order * rod) / mean_gap
    allowed = scaled > 0
    scaled = np.where(allowed, scaled, 1.0)
    terms = np.exp(xlogy(order - 1, scaled) - scaled - gammaln(order))
    return np.where(allowed, terms, 0).sum(axis=0) / (mean_gap * rho)


nodes, node_weights = np.polynomial.legendre.leggauss(24)


def integrate(function, low, high):
    """Gauss quadrature between all points where g has a jump or a kink."""
    marks = rod * np.arange(1, 100)
    marks = np.concatenate((marks, length - marks))
    marks = marks[(marks > low) & (marks < high)]
    edges = np.sort(np.concatenate(([low, high], marks)))
    half = np.diff(edges) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    points = middle[:, None] + half[:, None] * nodes
    values = function(points.ravel()).reshape(points.shape)
    return np.sum(half[:, None] * node_weights * values)


whole_cell = density * integrate(lambda x: ring_g(x, count) - 1, 0, length)
other_norm = density * integrate(
    lambda x: ring_g(x, count) * count / (count - 1) - 1, 0, length)
assert abs(whole_cell + 1.0) < 1e-8
assert abs(other_norm) < 1e-8

# Compressibility from the curvature of the free energy of a very long ring
large_n = 10**6
large_length = large_n * spacing


def log_partition(box):
    return np.log(box) + (large_n - 1) * np.log(box - large_n * rod)


dl = 1e-3 * large_length
curvature = (log_partition(large_length + dl) - 2 * log_partition(large_length)
             + log_partition(large_length - dl)) / dl**2
chi_state = -density / (large_length * curvature)
chi_bulk = 1 + 2 * density * integrate(
    lambda x: bulk_g(x, density) - 1, 0, 60 * spacing)
assert abs(chi_state / chi - 1) < 1e-3
assert abs(chi_bulk / chi - 1) < 1e-5

# Far tail, averaged over one mean spacing at the middle of the ring
tail_depth = integrate(lambda x: 1 - ring_g(x, count),
                       (length - spacing) / 2, (length + spacing) / 2) / spacing
assert abs(tail_depth * count / chi - 1) < 0.03  # next order is 1/N smaller


# Leading finite-N correction: at fixed separation the rest must fall as 1/N^2
def correction_residual(number):
    x = np.linspace(0.22, 0.72, 60)
    h = 3e-4 * density
    second = sum(c * r**2 * bulk_g(x, r) for c, r in
                 ((1, density + h), (-2, density), (1, density - h))) / h**2
    predicted = -chi * second / (2 * number)
    actual = ring_g(x, number) - bulk_g(x, density)
    return np.max(np.abs(actual - predicted))


residual_small = correction_residual(160)
residual_large = correction_residual(640)
residual_ratio = residual_small / residual_large
assert 13 < residual_ratio < 19


# Running integral and its recovery of chi
def running(radius):
    return 1 + 2 * density * integrate(
        lambda x: ring_g(x, count) - 1, 0, radius)


radii = np.array([5, 10, 20, 30, 40]) * spacing
running_values = np.array([running(r) for r in radii])
chi_running = running_values[3] / (1 - 2 * radii[3] / length)
assert abs(chi_running / chi - 1) < 0.02
assert abs(running_values[-1]) < 1e-8


def bulk_s(k, fraction=0.0, difference=0.0):
    """Infinite-line structure factor; optional random mixture of two rods."""
    long_rod = rod + (1 - fraction) * difference
    short_rod = rod - fraction * difference
    phase = (fraction * np.exp(1j * k * long_rod)
             + (1 - fraction) * np.exp(1j * k * short_rod))
    phase /= 1 - 1j * k * (spacing - rod)
    return 1 + 2 * np.real(phase / (1 - phase))


k_ring = 2 * np.pi / length
s_ring = 1 + density * integrate(
    lambda x: ring_g(x, count) * np.cos(k_ring * x), 0, length)
assert abs(s_ring / chi - 1) < 0.02
assert abs(s_ring / bulk_s(k_ring) - 1) < 0.02

# Composition fluctuations in a freely mixed line of two rod lengths
fraction = 0.4
length_difference = 0.05  # nm
composition_term = fraction * (1 - fraction) * (length_difference / spacing)**2
s_mixture = bulk_s(1e-3 / spacing, fraction, length_difference)
assert abs(s_mixture / (chi + composition_term) - 1) < 1e-4

# ---------- Rough scale of an indium oxide cell, solid-like modulus ----------
atom_density = 75.0       # nm^-3
bulk_modulus = 100.0      # GPa, solid-like; melts: a few tens, so larger chi
mass_density = 7.0        # g/cm^3
melt_temperature = 2300.0
frozen_temperature = 1000.0
room_temperature = 300.0


def oxide_chi(temperature):
    return atom_density * 1e27 * const.k * temperature / (bulk_modulus * 1e9)


edge = (count / atom_density)**(1 / 3)
k_cell = 2 * np.pi / edge
sound_speed = np.sqrt(bulk_modulus * 1e9 / (mass_density * 1e3))
phonon_energy = const.hbar * sound_speed * k_cell * 1e9


def quantum_factor(temperature):
    """Mean-square harmonic displacement divided by its classical value."""
    ratio = phonon_energy / (const.k * temperature)
    closed = (ratio / 2) / np.tanh(ratio / 2)
    level = np.arange(4000)
    boltzmann = np.exp(-level * ratio)
    explicit = ratio * np.sum((level + 0.5) * boltzmann) / boltzmann.sum()
    assert abs(closed / explicit - 1) < 1e-10
    return closed


chi_melt = oxide_chi(melt_temperature)
baseline_error = 0.001

print("LATTICE GASES, EXACT ENUMERATION (dimensionless)")
print(f"3D lattice: sites {occupation.shape[1]}, fixed N {lattice_n}")
print(f"bond attraction/kT {attraction:.2f}, mu/kT {mu_over_kt:.2f}")
print(f"fixed N: density * sum(g-1) = {lattice_fixed:.10f}")
print(f"open N: density * sum(g-1) = {lattice_open:.6f}")
print(f"open N: chi from d ln<N>/d(mu/kT) = {lattice_chi:.6f}")
print(f"binary AA, AB, BB integrals = {partial_aa:.6f}, "
      f"{abs(partial_ab):.6f}, {partial_bb:.6f}")
print("HARD RODS ON A RING")
print(f"N = {count}, rod = {rod:.3f} nm, mean spacing = {spacing:.3f} nm")
print(f"ring length = {length:.2f} nm, packing fraction = {packing:.3f}")
print(f"whole-cell density * integral(g-1) = {whole_cell:.10f}")
print(f"same with N(N-1) normalization = {abs(other_norm):.10f}")
print(f"chi, closed formula = {chi:.6f}")
print(f"chi, equation of state = {chi_state:.6f}")
print(f"chi, infinite-system g = {chi_bulk:.6f}")
print(f"mid-ring tail depth 1-g = {tail_depth:.4e}")
print(f"predicted tail depth chi/N = {chi / count:.4e}")
print(f"finite-N residual, N=160: {residual_small:.3e}")
print(f"finite-N residual, N=640: {residual_large:.3e}")
print(f"residual ratio = {residual_ratio:.2f} (1/N^2 law: {(640 / 160)**2:.0f})")
for radius, value in zip(radii, running_values):
    line = chi * (1 - 2 * radius / length)
    print(f"R = {radius:.2f} nm: running I = {value + 0.0:.6f}, "
          f"line = {abs(line):.6f}")
print(f"chi recovered from I at {radii[3]:.2f} nm = {chi_running:.6f}")
print(f"smallest ring k = {k_ring:.4f} nm^-1, S(k) = {s_ring:.6f}")
print("ROUGH INDIUM OXIDE SCALE, SOLID-LIKE MODULUS (MELTS ARE SOFTER)")
print(f"atoms = {count}, density = {atom_density:.0f} nm^-3, "
      f"edge = {edge:.3f} nm")
print(f"bulk modulus = {bulk_modulus:.0f} GPa, "
      f"mass density = {mass_density:.0f} g/cm^3")
print(f"chi at {melt_temperature:.0f} K = {chi_melt:.4f}")
print(f"tail depth chi/N = {chi_melt / count:.2e}")
print(f"baseline error in g = {baseline_error:.3f}, "
      f"integral error = {count * baseline_error:.3f}")
print(f"that integral error / chi = {count * baseline_error / chi_melt:.2f}")
print("SIZES OF NEGLECTED EFFECTS")
print(f"sound speed estimate = {sound_speed:.0f} m/s")
print(f"smallest cell k = {k_cell:.2f} nm^-1, "
      f"phonon energy = {1000 * phonon_energy / const.e:.1f} meV")
print(f"quantum/classical factor, {melt_temperature:.0f} K = "
      f"{quantum_factor(melt_temperature):.5f}")
print(f"quantum/classical factor, {room_temperature:.0f} K = "
      f"{quantum_factor(room_temperature):.4f}")
print(f"equilibrium chi at {room_temperature:.0f} K = "
      f"{oxide_chi(room_temperature):.5f}")
print(f"small-k limit of S(k) frozen in at {frozen_temperature:.0f} K = "
      f"{oxide_chi(frozen_temperature):.5f}")
print(f"frozen/equilibrium ratio = "
      f"{oxide_chi(frozen_temperature) / oxide_chi(room_temperature):.2f}")
print(f"rod-model S(cell k)/chi = {bulk_s(k_cell) / chi:.3f}")
print(f"rod mixture: fraction = {fraction:.1f}, "
      f"length difference = {length_difference:.2f} nm")
print(f"added composition term = {composition_term:.5f}, "
      f"total S(0) = {s_mixture:.5f}")
print("no test failed")
```

Running it gives:

```
LATTICE GASES, EXACT ENUMERATION (dimensionless)
3D lattice: sites 16, fixed N 5
bond attraction/kT 0.15, mu/kT -1.20
fixed N: density * sum(g-1) = -1.0000000000
open N: density * sum(g-1) = -0.127181
open N: chi from d ln<N>/d(mu/kT) = 0.872819
binary AA, AB, BB integrals = -1.000000, 0.000000, -1.000000
HARD RODS ON A RING
N = 80, rod = 0.204 nm, mean spacing = 0.240 nm
ring length = 19.20 nm, packing fraction = 0.850
whole-cell density * integral(g-1) = -1.0000000000
same with N(N-1) normalization = 0.0000000000
chi, closed formula = 0.022500
chi, equation of state = 0.022500
chi, infinite-system g = 0.022500
mid-ring tail depth 1-g = 2.7637e-04
predicted tail depth chi/N = 2.8125e-04
finite-N residual, N=160: 2.246e-04
finite-N residual, N=640: 1.394e-05
residual ratio = 16.11 (1/N^2 law: 16)
R = 1.20 nm: running I = 0.098508, line = 0.019688
R = 2.40 nm: running I = 0.037567, line = 0.016875
R = 4.80 nm: running I = 0.012184, line = 0.011250
R = 7.20 nm: running I = 0.005695, line = 0.005625
R = 9.60 nm: running I = 0.000000, line = 0.000000
chi recovered from I at 7.20 nm = 0.022779
smallest ring k = 0.3272 nm^-1, S(k) = 0.022378
ROUGH INDIUM OXIDE SCALE, SOLID-LIKE MODULUS (MELTS ARE SOFTER)
atoms = 80, density = 75 nm^-3, edge = 1.022 nm
bulk modulus = 100 GPa, mass density = 7 g/cm^3
chi at 2300 K = 0.0238
tail depth chi/N = 2.98e-04
baseline error in g = 0.001, integral error = 0.080
that integral error / chi = 3.36
SIZES OF NEGLECTED EFFECTS
sound speed estimate = 3780 m/s
smallest cell k = 6.15 nm^-1, phonon energy = 15.3 meV
quantum/classical factor, 2300 K = 1.00050
quantum/classical factor, 300 K = 1.0290
equilibrium chi at 300 K = 0.00311
small-k limit of S(k) frozen in at 1000 K = 0.01035
frozen/equilibrium ratio = 3.33
rod-model S(cell k)/chi = 1.179
rod mixture: fraction = 0.4, length difference = 0.05 nm
added composition term = 0.01042, total S(0) = 0.03292
no test failed
```
